Why temperature cycling shortens oxide life beyond the mean-temperature estimate

**The decision: which temperature enters the life calculation**

A gate oxide must last 15 years with no more than 100 ppm of the chips failed. Its temperature swings daily between 45 and 125 °C, with a mean of 85 °C. If the mean is entered as a constant temperature, the 100 ppm life in the example below is 18.57 years and the design passes. If the ageing rate is averaged over the swing, the life is 6.56 years and the design fails. Voltage, oxide and failure criterion are the same in both calculations.

The hot part of the cycle adds more ageing than the cold part saves. This follows from the upward curvature of the Arrhenius rate, which holds over a wide but limited range of temperature.

**Why rates are averaged, and not lifetimes**

Let D measure the damage in a device, and suppose that it grows as

dD/dt = r(T) h(D).

Here T is the absolute temperature of the device itself. The function h allows growth to speed up or slow down as damage accumulates. The essential assumption is that temperature enters through the factor r(T) alone: it changes the speed of the process, not its path. Dividing by h and integrating from the fresh state to failure gives

∫ dD/h(D) = ∫ r(T(t)) dt = C,

where C depends on the initial and failed states but not on the temperature history. At constant temperature the life τ obeys r(T) τ(T) = C, so r(T) = C/τ(T). Inserting this into the integral gives the failure condition for a varying temperature:

∫ dt/τ(T(t)) = 1.

Each interval dt uses up the fraction dt/τ of the life, and the fractions add. If many cycles fit into the life, the integral is the elapsed time multiplied by the cycle average, written ⟨…⟩:

1/τ_cycled = ⟨1/τ(T)⟩.

The order of hot and cold periods has dropped out; what matters is how long the device spends at each temperature. Averaging the lives themselves would give long cold-temperature lives a large weight, although little life is consumed there. In the example that average is 4.219 times the life at the mean temperature, whereas the true cycled life is 1/2.8283 = 0.354 times that life. The wrong average even has the wrong sign of the effect.

**Where the Arrhenius curve is convex**

At fixed gate voltage, take

r(T) = A exp(−Ea/kT), A > 0,

with activation energy Ea and Boltzmann constant k. Since the derivative of −1/T is 1/T²,

r′ = r Ea/(kT²).

The product rule then gives

r″ = r′ Ea/(kT²) − 2r Ea/(kT³)
 = r [Ea/(kT²)]² − 2r Ea/(kT³)
 = (r/T²) y (y − 2), with y = Ea/(kT).

The first term comes from the exponential and bends the curve upwards. The second comes from the flattening of 1/T at high temperature and bends it downwards. For positive Ea the first wins when y > 2, that is, when

T < Ea/(2k).

For Ea = 0.7 eV this limit is 4062 K, far beyond any temperature at which a silicon device exists.

**Why convexity raises the average**

Let T0 be the time mean of T. Integrating r″ twice from T0 gives the distance of the curve from its tangent at T0:

r(T) − r(T0) − r′(T0)(T − T0) = ∫ from T0 to T of (T − s) r″(s) ds.

For T > T0 the factor T − s is positive over the integration range. For T < T0 it is negative, but the integral runs downwards, which supplies a second minus sign. If r″ > 0 over the whole range, the right side is therefore positive on both sides of T0.

Now average over time. The linear term vanishes because ⟨T − T0⟩ = 0, leaving

⟨r(T)⟩ ≥ r(T0),

with equality only if the temperature stays at T0. Define the cycling factor

F = ⟨r(T)⟩/r(T0).

The cycled life is the life at constant T0 divided by F. The argument needs neither a sinusoid nor a small swing, but it does need the whole temperature range to lie on the convex part. If the range straddles Ea/(2k), the argument does not settle the sign and the average has to be computed.

**How large the effect is for small swings**

Write δ = T − T0 and expand r about T0 to second order:

r(T0 + δ)/r(T0) ≈ 1 + (r′/r)δ + (r″/2r)δ².

On averaging, ⟨δ⟩ = 0 and ⟨δ²⟩ = var(T). With x = Ea/(kT0) and the second derivative found above,

F − 1 ≈ x(x − 2) var(T)/(2T0²).

For T = T0 + a sin φ, the mean of sin²φ is 1/2, so var(T) = a²/2 and

F − 1 ≈ x(x − 2) a²/(4T0²).

To leading order, doubling the amplitude quadruples the excess ageing. The expansion requires the change of the exponent over the swing, about xa/T0, to be small.

A more tangible measure is the constant temperature Teff that ages the device equally fast:

exp(−Ea/kTeff) = F exp(−Ea/kT0).

Taking logarithms and dividing by −Ea/k gives

1/Teff = 1/T0 − (k/Ea) ln F.

For a small shift, r(Teff) ≈ r(T0)[1 + x(Teff − T0)/T0]. Setting the bracket equal to F gives Teff − T0 ≈ (F − 1)T0/x, and hence

Teff − T0 ≈ (x − 2) var(T)/(2T0).

**A daily cycle worked by hand**

The example is a 5 nm thermal SiO2 gate oxide at 2.5 V, with Ea = 0.7 eV, T0 = 358.15 K and a = 40 K. Then Ea/k = 0.7/(8.617333 × 10⁻⁵) = 8123 K and x = 22.681.

At the hot extreme of 398.15 K, the rate relative to that at T0 is

exp[8123 × (1/358.15 − 1/398.15)] = exp(2.2786) ≈ 9.76.

At the cold extreme of 318.15 K it is 0.0578. The hot extreme adds 8.76 units of rate, while the cold extreme saves 0.94.

Twelve equally spaced phases of the sinusoid, 30° apart, give seven distinct temperatures. The five inner ones occur twice per cycle:

318.15 K: once, 0.0578
323.51 K: twice, 0.0882
338.15 K: twice, 0.2615
358.15 K: twice, 1.0000
378.15 K: twice, 3.3187
392.79 K: twice, 7.3911
398.15 K: once, 9.7633

The average is

F = [0.0578 + 2(0.0882 + 0.2615 + 1.0000 + 3.3187 + 7.3911) + 9.7633]/12
 = 33.940/12 = 2.828.

Numerical integration over the full cycle gives the same 2.8283. The hotter half of the cycle causes 95.5 % of the damage.

The equivalent temperature follows from ln F = 1.040:

1/Teff = 1/358.15 − 1.040/8123, so Teff = 375.36 K.

This is 102 °C, or 17 K above the mean.

The small-swing formula gives F = 2.463, which is 13 % below the integrated value. That is no surprise, since xa/T0 = 2.5 is not small. At a = 20 K it gives 1.366 against 1.388, and at 10 K it gives 1.091 against 1.093. For a sinusoid the odd powers of δ average to zero, so the first neglected term is of order a⁴ and the error falls quickly with amplitude.

The small-swing shift of Teff is 23.1 K, which is too large although the F behind it is too small. The second approximation explains this. It replaces the rate curve by its tangent, which lies below the curve, so a larger shift is needed to reach a given F. With the integrated F, the tangent alone would give 1.828 × 358.15/22.681 = 28.9 K. The low estimate of F cancels part of that error. For swings of this size, the averaged rate and the logarithmic formula should be used.

The waveform matters too. A square wave that spends half its time at each of the same extremes gives

F = (9.7633 + 0.0578)/2 = 4.91.

Its variance is a², twice that of the sinusoid. Mean and extremes alone therefore do not fix the life.

**What happens to the failure distribution**

A simple picture of breakdown shows how F enters the statistics. Divide the oxide area into N columns of n cells each. Cells become defective independently and stay so, each at a rate g(T) proportional to r(T). The oxide fails when all n cells of any one column are defective.

With R = ∫ g dt, a given cell is defective with probability p = 1 − exp(−R). A column is full with probability pⁿ, so the survival probability of the oxide is

S = (1 − pⁿ)ᴺ.

For early defects p ≈ R ≪ 1, and ln(1 − pⁿ) ≈ −pⁿ. Hence

S ≈ exp(−N Rⁿ).

Over many cycles R = g(T0) F t. Defining η0 = 1/[g(T0) N^(1/n)] gives

S ≈ exp[−(F t/η0)ⁿ].

This is a Weibull law with shape β = n. Cycling changes the characteristic life from η0 to η0/F and leaves the shape unchanged, because every defect rate is multiplied by the same factor at each moment.

A direct integration of the defect equations with the oscillating temperature was made for N = 10⁹, n = 3 and η0 = 60 cycles. Its shape between 10 and 20 cycles was 2.9990. After 20 cycles, −ln S was 22.60 times its constant-temperature value, against F³ = 22.62. The small deficit comes from p ≈ R(1 − R/2), which makes p³ smaller than R³ by the relative amount 3R/2. Here R is about 0.0009 with cycling and 0.0003 without, so the ratio should fall by about 0.1 %, as it does.

Now set β = 3 and η0 = 400 years for the total gate area of the chip. The time at which a fraction q has failed follows from S = 1 − q:

t_q = (η0/F) [−ln(1 − q)]^(1/β).

For q = 10⁻⁴ the bracket raised to the power 1/3 is 0.04642. Constant temperature, F = 1, gives 400 × 0.04642 = 18.57 years. Cycling gives 18.57/2.828 = 6.56 years.

At a fixed service time the change is larger. While the failed fraction is small it is nearly (F t/η0)^β, so cycling multiplies it by F^β. At 15 years it rises from 52.7 ppm to 1192 ppm. A factor of less than three in life has become a factor of almost 23 in failures.

**Where the result weakens or reverses**

A weakly activated process can lie on the concave side. For Ea = 0.05 eV the limit Ea/(2k) is 290 K, below the entire 318 to 398 K range. The same cycle then gives F = 0.998: ageing is slower than at the mean temperature, though by only 0.2 %.

Some processes have a negative apparent activation energy and run faster when cold. Then y is negative, both factors in y(y − 2) are negative, and the curve is again convex. For Ea = −0.1 eV the cycle gives F = 1.055. The equivalent temperature is now 352.3 K, below the mean, because the cold periods dominate.

The average also loses its basis if damage recovers during part of the cycle, or if hot and cold periods produce different kinds of damage. The sequence can then matter. Solder fatigue and film cracking are driven by the swing itself and need their own life model.

**How the example compares with real oxides**

The oxide field, 2.5 V over 5 nm, is 5 MV/cm if flat-band and surface potentials are ignored. That is about half the rough 10 MV/cm at which good thermal oxide breaks down promptly. The values of Ea and β are rough but reasonable for such a film; the 400-year characteristic life is a chosen value. A full 80 K sinusoid every day is a severe profile, and a real vehicle has an irregular one. A single, constant Ea is also only an approximation, and F is sensitive to it. With 0.6 eV the factor F is 2.23, and with 0.8 eV it is 3.64. If the local activation energy, defined by the slope d ln r/dT = Ea/(kT²), rises steadily from 0.65 to 0.75 eV across the temperature range, F is 2.99 instead of 2.83. This is not the same as inserting Ea(T) into exp(−Ea/kT), which changes the slope itself and would give 1.16.

The conditions under which Ea was measured matter as well. In an inverted n-channel device the silicon surface potential falls by about 1 mV/K. Taken alone, this would raise the oxide voltage at fixed gate voltage by the same amount, which serves as an upper bound. The field then rises by 0.002 MV/cm per kelvin. If ln r increases by a rough 4 per MV/cm, the apparent activation energy increases by

kT0² × 4 × 0.002 = 0.088 eV.

This bound is far from reached in strong inversion, because the flat-band voltage rises by nearly as much as the surface potential falls. A classical estimate without quantum confinement, for an n+ polysilicon or band-edge metal gate, leaves a net change of about 0.1 mV/K or less, of either sign. An Ea measured at fixed oxide field then needs a correction of only about 0.01 eV or less before use at fixed gate voltage.

Self-heating raises the whole profile. An extra 10 K multiplies the rate at the mean by 1.85, while F about the new mean falls to 2.59. Together they give 1.85 × 2.59 = 4.8 relative to constant T0, and the 100 ppm life drops to about 3.9 years. A supply 5 % too high multiplies the rate by about 2.7 with the same field slope. If that slope does not depend on temperature, it shortens the constant and the cycled life alike and leaves F unchanged. In the thermochemical form, where the slope is proportional to 1/kT and Ea falls as the field rises, F drops to 2.62 and the cycled rate rises by 2.5. A power law in voltage with an exponent of 30 to 44, often used for thin oxides, would give a factor of 4.3 to 8.6 instead of 2.7.

The other effects examined are smaller. A thermal lag of 10 minutes removes 0.04 K from the daily amplitude. An unfinished last cycle shifts the life by at most 12.2 hours. Thermal mismatch between oxide and silicon changes the stress by about 7 MPa at the extremes; acting on a volume of 0.045 nm³, this would change the rate there by about 6 %. Heating by tunnelling current is negligible: a rough estimate gives 10⁻¹¹ K for a gate area of 0.1 cm² and a thermal resistance of 30 K/W. The estimate can be wrong by orders of magnitude, because the current depends exponentially on the barrier height and tunnelling mass, but even a value a thousand times larger would not matter.

**What to do in a life calculation**

The following rule is for a gate held at constant voltage. If the voltage changes as well, for example because the circuit is switched off during cold periods, the bins must record voltage and temperature together. Sort the device temperature, including self-heating, into bins. Let w_i be the fraction of time spent in bin i and T_i the mean temperature during that time, and compute

1/τ_cycled = Σ w_i/τ(T_i).

Bins should be narrow, because replacing the temperatures in a bin by their mean repeats the mean-temperature error on a smaller scale. A uniformly filled bin of width b has variance b²/12. For b = 10 K near T0, the small-swing formula gives an error of

22.681 × 20.681 × (100/12)/(2 × 358.15²) ≈ 0.015,

or 1.5 % of the rate in that bin. The centre of a bin can replace its mean only if the bin is evenly filled. The sinusoid lingers near its extremes: between 388.15 and 398.15 K its mean lies 1.6 K above the centre, and using the centre would make the rate in that bin about 9 % too low. If several mechanisms compete, each needs its own average with its own Ea.

Using the maximum temperature throughout is safe for a mechanism with positive Ea, but it can be costly. Here it overstates the mean rate by a factor of 9.763/2.828 = 3.45, while the mean temperature understates it by a factor of 2.83.

Reducing the swing at fixed mean temperature is a real remedy. With a = 20 K the 100 ppm life is 18.57/1.388 = 13.4 years, still short of the target. With a = 10 K it is 18.57/1.093 = 17.0 years, and the design passes. Alternatively, keeping the 40 K amplitude requires the rate to fall by 15/6.56 = 2.29. With the rough field slope of 4 per MV/cm, this takes ln(2.29)/4 = 0.21 MV/cm, or slightly more than 0.1 V across 5 nm. If the slope is proportional to 1/kT, lowering the field also raises Ea and F; a reduction of 0.207 MV/cm then gives only 14.1 years, and 0.224 MV/cm, or 0.11 V, is needed. The slope and its temperature dependence should be measured on the actual oxide before the voltage is chosen.

The numerical check contains the input values, and its output lists the main results.

Computed results

```
Boltzmann constant k: 8.617333e-05 eV/K
activation energy Ea: 0.7 eV
mean temperature T0: 358.15 K
sine amplitude a: 40 K
x = Ea/(k T0): 22.681
convex below Ea/(2k): 4062 K
phase table: T (K), weight/12, rate/rate(T0)
  318.15  1  0.0578
  323.51  2  0.0882
  338.15  2  0.2615
  358.15  2  1.0000
  378.15  2  3.3187
  392.79  2  7.3911
  398.15  1  9.7633
F from the phase table: 2.8283
F from quadrature: 2.8283
F small-swing estimate: 2.4627
a = 10 K: F 1.0928, small-swing 1.0914
a = 20 K: F 1.3876, small-swing 1.3657
F square wave, same extremes: 4.9105
Teff: 375.36 K
Teff - T0: 17.21 K
Teff - T0, small-swing estimate: 23.10 K
damage share of hotter half: 95.5 %
wrong mean of lives / life at T0: 4.219
Weibull shape beta: 3
shape from column model: 2.9990
hazard ratio from column model: 22.60
F^beta: 22.62
eta at constant T0: 400 years
eta cycled: 141.4 years
100 ppm life at constant T0: 18.57 years
100 ppm life cycled: 6.56 years
failed at 15 years, constant T0: 52.7 ppm
failed at 15 years, cycled: 1192 ppm
Ea = 0.05 eV: Ea/(2k): 290.1 K
Ea = 0.05 eV: F: 0.99811
Ea = -0.1 eV: F: 1.05541
Ea = -0.1 eV: Teff: 352.29 K
F if Ea = 0.6 eV: 2.227
F if Ea = 0.8 eV: 3.639
F if Ea drifts 0.65 to 0.75 eV over range: 2.985
oxide field: 5 MV/cm
Ea shift from surface potential: 0.088 eV
rate factor, supply +5 %: 2.72
rate factor at T0, self-heating 10 K: 1.85
F with self-heating 10 K: 2.592
amplitude lost to 10 min thermal lag: 0.038 K
life shift from unfinished cycle, at most: 12.2 h
mismatch stress change at extremes: 7.1 MPa
rate change from that stress, about: 6.4 %
tunnelling current density, rough: 1.9e-12 A/cm2
heating by tunnelling current: 1.4e-11 K
```
